# Phase memory and localization at the centre of a disordered chain: verification in Python

```python
# Result under test: for t(psi[n+1]+psi[n-1]) + eps[n] psi[n] = E psi[n], with
# eps uniform in [-W/2, W/2], the localization length at E=0 and W -> 0 is
# xi = 12 (Gamma(1/4)/Gamma(3/4))^2 (t/W)^2 sites, not 96 (t/W)^2.
# gamma = 1/xi: mean growth of ln(amplitude) per site (Lyapunov exponent).
# theta: angle of the vector (psi[n], psi[n-1]); s2 = <eps^2>/t^2 = W^2/(12 t^2).
# x = (E/t)/s2: scaled energy; c1 = <exp(4 i theta)>: phase memory.
# Functions below use t = 1; the worked example uses eV and angstrom.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as Gamma, ellipk, ellipe


def box(width, count=64):
    """Quadrature nodes and weights for uniform disorder."""
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return nodes * width / 2, weights / 2


def chain_average(energy, disorder, observable=None, modes=40):
    """Stationary mean over the true phase map; default: log growth per site.

    Solves mean + g(theta) - <g(theta_next)> = observable(theta)."""
    v, w = disorder
    size = 2 * modes + 1
    theta = np.pi * np.arange(size) / size
    c, s = np.cos(theta)[:, None], np.sin(theta)[:, None]
    a = (energy - v) * c - s
    b = c + 0 * v
    theta_next = np.arctan2(b, a)
    columns = [np.ones(size, dtype=complex)]
    for m in range(-modes, modes + 1):
        if m != 0:
            after = np.exp(2j * m * theta_next) @ w
            columns.append(np.exp(2j * m * theta) - after)
    if observable is None:
        source = 0.5 * np.log(a * a + b * b) @ w
    else:
        source = observable(theta)
    return np.linalg.solve(np.array(columns).T, source.astype(complex))[0].real


def phase_memory(x):
    """c1 from the three-term recurrence of the phase diffusion equation."""
    ratio = 0 * (x + 0j)
    for m in range(80, 0, -1):
        ratio = -(m - 0.5) / (6 * m + 4j * x + (m + 0.5) * ratio)
    return ratio


# Growth of the amplitude to second order in the scattering strength
V, phi = sp.symbols("V phi", real=True)
growth = sp.log(1 + V * sp.sin(2 * phi) + V**2 * sp.sin(phi)**2) / 2
second = sp.diff(growth, V, 2).subs(V, 0) / 2
claimed = (1 - 2 * sp.cos(2 * phi) + sp.cos(4 * phi)) / 8
for angle in (0.3, 1.1, 2.5):
    assert abs(float((second - claimed).subs(phi, angle))) < 1e-12

# Drift and variance of the phase, from the actual two-site map
v, w = box(0.02, 8)
v1, v2 = v[:, None], v[None, :]
ww = w[:, None] * w[None, :]
s2_small = 0.02**2 / 12
for angle in (0.2, 0.9, 1.7, 2.6):
    A, B = np.cos(angle), np.sin(angle)
    psi1 = -v1 * A - B
    psi2 = -v2 * psi1 - A
    A2, B2 = -psi2, -psi1
    turn = np.arctan2(A * B2 - B * A2, A * A2 + B * B2)
    mean = np.sum(ww * turn)
    variance = np.sum(ww * turn**2) - mean**2
    assert abs(mean / s2_small + np.sin(4 * angle) / 4) < 1e-3
    assert abs(variance / s2_small - (3 + np.cos(4 * angle)) / 4) < 1e-3

# Stationary density of the phase and the closed form of the growth rate
def density(angle):
    return 1 / np.sqrt(3 + np.cos(4 * angle))


norm = quad(density, 0, np.pi / 2)[0]
c1_density = quad(lambda q: np.cos(4*q) * density(q), 0, np.pi/2)[0] / norm
c2_density = quad(lambda q: np.cos(8*q) * density(q), 0, np.pi/2)[0] / norm
slow_share = quad(density, np.pi / 8, 3 * np.pi / 8)[0] / norm
coefficient = (Gamma(0.75) / Gamma(0.25))**2
elliptic = (2 * ellipe(0.5) / ellipk(0.5) - 1) / 4
assert abs((1 + c1_density) / 8 - coefficient) < 1e-10
assert abs(elliptic - coefficient) < 1e-12
assert abs(2 * np.pi**2 / Gamma(0.25)**4 - coefficient) < 1e-12
assert abs(phase_memory(0.0) - c1_density) < 1e-10
xi_coefficient = 12 / coefficient
uniform_coefficient = 12 * 8

# True chain at the centre, extrapolated to vanishing disorder
g_small = chain_average(0, box(0.05)) / 0.05**2
g_large = chain_average(0, box(0.10)) / 0.10**2
xi_limit = 3 / (4 * g_small - g_large)
assert abs(xi_limit / xi_coefficient - 1) < 1e-5
assert abs(xi_limit - uniform_coefficient) > 8

# True phase statistics at weak disorder
weak = box(0.05)
c1_chain = chain_average(0, weak, lambda q: np.cos(4 * q))
c2_chain = chain_average(0, weak, lambda q: np.cos(8 * q))
cos2_chain = chain_average(0, weak, lambda q: np.cos(2 * q))
assert abs(c1_chain - c1_density) < 1e-3
assert abs(c2_chain - c2_density) < 1e-3
assert abs(cos2_chain) < 1e-3
assert abs(g_small * 12 * 8 / (1 + c1_chain) - 1) < 2e-3

# Only the variance matters if every site energy is small compared with t:
# two-valued disorder of the same variance
spread = 0.05 / np.sqrt(12)
two_valued = (np.array([-spread, spread]), np.array([0.5, 0.5]))
g_two = chain_average(0, two_valued) / spread**2
assert abs(g_two / coefficient - 1) < 2e-3

# Crossover near the centre, and recovery of the uniform-phase law far away
s2_weak = 0.1**2 / 12
for x in (0.5, 1.5, 4.0):
    true = chain_average(x * s2_weak, box(0.1))
    assert abs(true / (s2_weak / 8 * (1 + phase_memory(x).real)) - 1) < 2e-3
far = chain_average(0.7, box(0.1)) * 24 * (4 - 0.7**2) / 0.1**2
assert abs(far - 1) < 3e-3
assert abs(phase_memory(40.0).real * 40**2 / (-3 / 16) - 1) < 0.02
x_half = brentq(lambda x: phase_memory(x).real - c1_density / 2, 0.1, 10)

# Worked example
t_eV, W_eV, spacing_A, temperature_K = 1.0, 0.5, 3.0, 300.0
ratio = W_eV / t_eV
s2 = ratio**2 / 12
xi_uniform = uniform_coefficient / ratio**2
xi_formula = xi_coefficient / ratio**2
xi_chain = 1 / chain_average(0, box(ratio))
xi_check = 1 / chain_average(0, box(ratio), modes=30)
assert abs(xi_chain / xi_check - 1) < 1e-8

# Direct products of random transfer matrices
rng = np.random.default_rng(7)
chains, block, burn, blocks = 8000, 50, 20, 400
start = rng.random(chains) * np.pi
a, b = np.cos(start), np.sin(start)
log_growth = np.zeros(chains)
memory_sum = share_sum = 0.0
for j in range(burn + blocks):
    for site in ratio * (rng.random((block, chains)) - 0.5):
        a, b = -site * a - b, a
    length = np.hypot(a, b)
    a, b = a / length, b / length
    if j >= burn:
        log_growth += np.log(length)
        cos4 = 2 * (a * a - b * b)**2 - 1
        memory_sum += cos4.mean()
        share_sum += (cos4 < 0).mean()
rates = log_growth / (block * blocks)
g_sim = rates.mean()
g_error = rates.std(ddof=1) / np.sqrt(chains)
c1_sim, share_sim = memory_sum / blocks, share_sum / blocks
assert abs(g_sim - 1 / xi_chain) < 5 * g_error
assert abs(g_sim - 1 / xi_uniform) > 10 * g_error
assert abs(c1_sim - c1_density) < 0.01
assert abs(share_sim - slow_share) < 0.01

# Size of effects left out of the zero-temperature isolated chain
kT = const.k * temperature_K / const.e
energies = np.linspace(-20 * kT, 20 * kT, 4001)
thermal = 1 / np.cosh(energies / (2 * kT))**2
memory = phase_memory(energies / (s2 * t_eV)).real
c1_thermal = np.sum(thermal * memory) / np.sum(thermal)
flight_scale = 2 * t_eV / xi_chain
bohr_A = const.physical_constants["Bohr radius"][0] * 1e10

print(f"Uniform-phase coefficient of (t/W)^2: {uniform_coefficient:.3f} sites")
print(f"Closed-form coefficient of (t/W)^2: {xi_coefficient:.3f} sites")
print(f"True chain, extrapolated to W=0: {xi_limit:.3f} sites")
print(f"gamma/s2, uniform phase: {1/8:.6f}")
print(f"gamma/s2, closed form: {coefficient:.6f}")
print(f"Gamma(1/4): {Gamma(0.25):.6f}; Gamma(3/4): {Gamma(0.75):.6f}")
print(f"Elliptic K, E at m=1/2: {ellipk(0.5):.6f}, {ellipe(0.5):.6f}")
print(f"<cos 4theta>, density: {c1_density:.5f}")
print(f"<cos 4theta>, true chain W/t=0.05: {c1_chain:.5f}")
print(f"<cos 8theta>, density: {c2_density:.5f}")
print(f"<cos 8theta>, true chain W/t=0.05: {c2_chain:.5f}")
print(f"<cos 2theta>, true chain W/t=0.05: {cos2_chain:.2e}")
print(f"Density ratio, slowest/fastest phase: {density(np.pi/4)/density(0):.4f}")
print(f"Two-valued disorder, gamma/s2: {g_two:.6f}")
print(f"E/t=0.7, W/t=0.1: gamma/uniform-phase law = {far:.5f}")
for W in (1.0, 0.5, 0.25):
    scaled = W**2 / chain_average(0, box(W))
    print(f"True xi*(W/t)^2 at W/t={W:.2f}: {scaled:.3f} sites")
for x in (0.0, 0.5, 1.5, 4.0):
    value = 1 + phase_memory(x).real
    print(f"x={x:.1f}: gamma/uniform-phase value = {value:.5f}")
print(f"x=0.1: large-x expansion 1-3/(16x^2) = {1-3/(16*0.1**2):.2f}")
print(f"x=0.1: full solution = {1+phase_memory(0.1).real:.5f}")
print(f"Scaled energy at half depth: {x_half:.4f}")
print(f"Example t: {t_eV:.2f} eV; W: {W_eV:.2f} eV")
print(f"Example spacing: {spacing_A:.2f} angstrom")
print(f"Example s2: {s2:.6f}")
print(f"Length, uniform phase: {xi_uniform:.2f} sites")
print(f"Length, closed form: {xi_formula:.2f} sites")
print(f"Length, true chain at this W: {xi_chain:.2f} sites")
print(f"Length, simulation: {1/g_sim:.2f} sites")
print(f"Simulation standard error: {g_error/g_sim**2:.2f} sites")
print(f"Length, uniform phase: {xi_uniform*spacing_A:.1f} angstrom")
print(f"Length, closed form: {xi_formula*spacing_A:.1f} angstrom")
print(f"Length, closed form: {xi_formula*spacing_A/bohr_A:.1f} bohr")
print(f"Length, true chain: {xi_chain*spacing_A:.1f} angstrom")
print(f"<cos 4theta>, simulation: {c1_sim:.5f}")
print(f"Share with cos 4theta<0, density: {slow_share:.4f}")
print(f"Share with cos 4theta<0, simulation: {share_sim:.4f}")
print(f"Energy offset at half depth: {x_half*s2*t_eV:.5f} eV")
print(f"Finite-W change of length: {100*(xi_chain/xi_formula-1):.3f} percent")
print(f"Thermal energy at {temperature_K:.0f} K: {kT:.5f} eV")
print(f"Leading-order reduction of gamma at centre: {-100*c1_density:.2f} percent")
print(f"Same, thermally averaged: {-100*c1_thermal:.2f} percent")
print(f"Energy scale hbar*v/xi: {flight_scale:.5f} eV")
print("verified")
```

Printed output:

```
Uniform-phase coefficient of (t/W)^2: 96.000 sites
Closed-form coefficient of (t/W)^2: 105.045 sites
True chain, extrapolated to W=0: 105.045 sites
gamma/s2, uniform phase: 0.125000
gamma/s2, closed form: 0.114237
Gamma(1/4): 3.625610; Gamma(3/4): 1.225417
Elliptic K, E at m=1/2: 1.854075, 1.350644
<cos 4theta>, density: -0.08611
<cos 4theta>, true chain W/t=0.05: -0.08610
<cos 8theta>, density: 0.01109
<cos 8theta>, true chain W/t=0.05: 0.01110
<cos 2theta>, true chain W/t=0.05: 1.93e-05
Density ratio, slowest/fastest phase: 1.4142
Two-valued disorder, gamma/s2: 0.114241
E/t=0.7, W/t=0.1: gamma/uniform-phase law = 1.00014
True xi*(W/t)^2 at W/t=1.00: 104.165 sites
True xi*(W/t)^2 at W/t=0.50: 104.817 sites
True xi*(W/t)^2 at W/t=0.25: 104.988 sites
x=0.0: gamma/uniform-phase value = 0.91389
x=0.5: gamma/uniform-phase value = 0.92335
x=1.5: gamma/uniform-phase value = 0.95891
x=4.0: gamma/uniform-phase value = 0.98991
x=0.1: large-x expansion 1-3/(16x^2) = -17.75
x=0.1: full solution = 0.91432
Scaled energy at half depth: 1.4324
Example t: 1.00 eV; W: 0.50 eV
Example spacing: 3.00 angstrom
Example s2: 0.020833
Length, uniform phase: 384.00 sites
Length, closed form: 420.18 sites
Length, true chain at this W: 419.27 sites
Length, simulation: 420.17 sites
Simulation standard error: 0.69 sites
Length, uniform phase: 1152.0 angstrom
Length, closed form: 1260.5 angstrom
Length, closed form: 2382.1 bohr
Length, true chain: 1257.8 angstrom
<cos 4theta>, simulation: -0.08538
Share with cos 4theta<0, density: 0.5545
Share with cos 4theta<0, simulation: 0.5540
Energy offset at half depth: 0.02984 eV
Finite-W change of length: -0.217 percent
Thermal energy at 300 K: 0.02585 eV
Leading-order reduction of gamma at centre: 8.61 percent
Same, thermally averaged: 4.66 percent
Energy scale hbar*v/xi: 0.00477 eV
verified
```
